# Orientation Grids, Interpolation and Triangle Projection for EPR Powder Spectra: a numerical check

```python
"""Powder averaging of a spin-1/2 resonance with an anisotropic g tensor.

Result under test: summing discrete lines over random, spiral or triangular
orientation grids leaves ripple at small linewidth. Linear projection of each
triangle onto the energy axis reduces it to a second-order interpolation
error; cubic interpolation to a finer mesh before projection suppresses it.

Symbols: E(n) = zeeman*sqrt(sum_i (g_i n_i)^2), zeeman = Bohr magneton*field,
n = unit vector, sigma = Gaussian standard deviation, M = number of polar
intervals on an octant. All energies in the program are in micro-eV (ueV).
Errors are relative L2 errors of the absorption and of its derivative.
"""
import numpy as np
from scipy.constants import physical_constants, h as planck, e as charge
from scipy.interpolate import CubicSpline
from scipy.signal import fftconvolve, find_peaks
from scipy.special import ellipk

rng = np.random.default_rng(12345)
zeeman = 20.0
g_ortho = np.array([2.00, 2.05, 2.20])
g_axial = np.array([2.00, 2.00, 2.20])
widths = (0.2, 0.02, 0.005)
M_coarse, refine = 30, 8
M_fine = M_coarse * refine
e_min, e_max, step = 38.5, 45.5, 0.0005
n_bins = int(round((e_max - e_min) / step))
edges = e_min + step * np.arange(n_bins + 1)
centres = 0.5 * (edges[1:] + edges[:-1])


def unit_vectors(theta, phi):
    return np.column_stack((np.sin(theta) * np.cos(phi),
                            np.sin(theta) * np.sin(phi), np.cos(theta)))


def resonance(n, g):
    return zeeman * np.sqrt(((n * g) ** 2).sum(axis=1))


def random_grid(count):
    return unit_vectors(np.arccos(rng.random(count)),
                        2 * np.pi * rng.random(count))


def spiral_grid(count):
    theta = np.arccos((np.arange(count) + 0.5) / count)
    return unit_vectors(theta, theta * np.sqrt(2 * np.pi * count))


def triangular_grid(m):
    """Nodes, triangles and spherical triangle areas on one octant."""
    row = np.repeat(np.arange(m + 1), np.arange(1, m + 2))
    col = np.arange(row.size) - row * (row + 1) // 2
    nodes = unit_vectors(row * np.pi / (2 * m),
                         col * np.pi / (2 * np.maximum(row, 1)))
    start = np.arange(m * (m + 1) // 2)
    below = start + row[start] + 1
    inner = col[start] < row[start]
    up = np.column_stack((start, below, below + 1))
    down = np.column_stack((start, start + 1, below + 1))[inner]
    tri = np.vstack((up, down))
    a, b, c = (nodes[tri[:, i]] for i in range(3))
    triple = np.abs((a * np.cross(b, c)).sum(axis=1))
    denom = 1 + (a * b).sum(axis=1) + (b * c).sum(axis=1) + (c * a).sum(axis=1)
    return nodes, tri, 2 * np.arctan2(triple, denom)


def stick_mass(energy, weight=None):
    if weight is None:
        weight = np.full(energy.size, 1 / energy.size)
    index = np.floor((energy - e_min) / step).astype(int)
    return np.bincount(index, weight, minlength=n_bins)


def node_weights(tri, area, count):
    w = np.bincount(tri.ravel(), np.repeat(area / 3, 3), minlength=count)
    return w / area.sum()


def tent_cdf(x, a, b, c):
    """Fraction of a triangle whose linear energy lies below x; a<=b<=c."""
    tiny = 1e-14
    low = (x - a) ** 2 / (np.maximum(b - a, tiny) * np.maximum(c - a, tiny))
    high = 1 - (c - x) ** 2 / (np.maximum(c - b, tiny)
                               * np.maximum(c - a, tiny))
    return np.where(x <= a, 0.0,
                    np.where(x >= c, 1.0, np.where(x <= b, low, high)))


def projected_mass(energy, tri, area):
    a, b, c = np.sort(energy[tri], axis=1).T[:, :, None]
    first = np.floor((a - e_min) / step).astype(int)
    index = first + np.arange(int((c - a).max() / step) + 4)
    part = np.diff(tent_cdf(e_min + step * index, a, b, c), axis=1)
    part *= (area / area.sum())[:, None]
    return np.bincount(index[:, :-1].ravel(), part.ravel(), minlength=n_bins)


def broaden(mass, sigma, derivative=False):
    half = int(np.ceil(7 * sigma / step))
    x = step * np.arange(-half, half + 1)
    kernel = np.exp(-x**2 / (2 * sigma**2)) / (sigma * np.sqrt(2 * np.pi))
    if derivative:
        kernel = -x / sigma**2 * kernel
    return fftconvolve(mass, kernel, mode="same")


def error(mass, exact, sigma, derivative=False):
    ref = broaden(exact, sigma, derivative)
    return (np.linalg.norm(broaden(mass, sigma, derivative) - ref)
            / np.linalg.norm(ref))


def exact_density(energy, g):
    q = energy**2
    q1, q2, q3 = (zeeman * g) ** 2
    out = np.zeros_like(q)
    s = (q > q2) & (q < q3)
    d = (q[s] - q1) * (q3 - q2)
    out[s] = ellipk((q2 - q1) * (q3 - q[s]) / d) / (np.pi * np.sqrt(d))
    s = (q > q1) & (q < q2)
    d = (q3 - q[s]) * (q2 - q1)
    out[s] = ellipk((q[s] - q1) * (q3 - q2) / d) / (np.pi * np.sqrt(d))
    return 2 * energy * out


def refine_energies(energy, m, m_new):
    """Cubic splines in azimuth, then in polar angle, with zero end slopes."""
    quarter = np.pi / 2
    rows = []
    for k in range(1, m + 1):
        values = energy[k * (k + 1) // 2:(k + 1) * (k + 2) // 2]
        rows.append(CubicSpline(np.linspace(0, quarter, k + 1), values,
                                bc_type="clamped"))
    theta = np.linspace(0, quarter, m + 1)
    result = [np.array([energy[0]])]
    for r in range(1, m_new + 1):
        phi = np.linspace(0, quarter, r + 1)
        table = np.vstack([np.full(r + 1, energy[0])] + [f(phi) for f in rows])
        result.append(CubicSpline(theta, table, axis=0,
                                  bc_type="clamped")(r * quarter / m_new))
    return np.concatenate(result)


# Resonance energy against diagonalization of the spin Hamiltonian.
spin = 0.5 * np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]],
                       [[1, 0], [0, -1]]])
for n in random_grid(20):
    levels = np.linalg.eigvalsh(zeeman * np.einsum("i,ijk->jk", g_ortho * n,
                                                   spin))
    assert abs(levels[1] - levels[0] - resonance(n[None], g_ortho)[0]) < 1e-10

# Exact bin populations; the logarithmic singularity lies on a bin edge.
gauss_x, gauss_w = np.polynomial.legendre.leggauss(10)
sample = centres[:, None] + 0.5 * step * gauss_x
exact = exact_density(sample, g_ortho) @ gauss_w * step / 2
assert abs(exact.sum() - 1) < 2e-5
z = (np.arange(400000) + 0.5) / 400000
q1, q2, q3 = (zeeman * g_ortho) ** 2
for x in (40.5, 41.0, 42.5):
    s = ((x**2 - q3 * z**2) / (1 - z**2) - q1) / (q2 - q1)
    direct = np.mean(2 / np.pi * np.arcsin(np.sqrt(np.clip(s, 0, 1))))
    tabulated = exact[:int(round((x - e_min) / step))].sum()
    assert abs(direct - tabulated) < 3e-5

# Tent law against direct sampling of the interior of a triangle.
u, v = np.meshgrid((np.arange(1200) + 0.5) / 1200,
                   (np.arange(1200) + 0.5) / 1200)
inside = u + v < 1
linear = (0.1 + 0.2 * u + 0.9 * v)[inside]
for x in (0.2, 0.3, 0.6, 0.9):
    assert abs(np.mean(linear < x) - tent_cdf(x, 0.1, 0.3, 1.0)) < 2e-3

# All grids use the same number of energy evaluations.
nodes, tri, area = triangular_grid(M_coarse)
N = len(nodes)
assert abs(area.sum() - np.pi / 2) < 1e-10
coarse_energy = resonance(nodes, g_ortho)
fine_nodes, fine_tri, fine_area = triangular_grid(M_fine)
fine_energy = refine_energies(coarse_energy, M_coarse, M_fine)
spline_error = np.abs(fine_energy - resonance(fine_nodes, g_ortho)).max()
assert spline_error < 2e-4
masses = {
    "spiral sticks": stick_mass(resonance(spiral_grid(N), g_ortho)),
    "triangular sticks": stick_mass(coarse_energy,
                                    node_weights(tri, area, N)),
    "coarse projection": projected_mass(coarse_energy, tri, area),
    "interpolated sticks": stick_mass(
        fine_energy, node_weights(fine_tri, fine_area, len(fine_nodes))),
    "interpolated projection": projected_mass(fine_energy, fine_tri,
                                              fine_area),
}
for mass in masses.values():
    assert abs(mass.sum() - 1) < 1e-10
random_masses = [stick_mass(resonance(random_grid(N), g_ortho))
                 for _ in range(300)]

errors, predicted = {}, {}
for sigma in widths:
    for deriv in (False, True):
        ref = broaden(exact, sigma, deriv)
        norm2 = (ref**2).sum() * step
        line2 = (1 / (4 * np.sqrt(np.pi) * sigma**3) if deriv
                 else 1 / (2 * np.sqrt(np.pi) * sigma))
        squares = [((broaden(m, sigma, deriv) - ref) ** 2).sum() * step / norm2
                   for m in random_masses]
        errors["random sticks", sigma, deriv] = np.sqrt(np.mean(squares))
        predicted[sigma, deriv] = np.sqrt((line2 / norm2 - 1) / N)
        assert abs(errors["random sticks", sigma, deriv]
                   / predicted[sigma, deriv] - 1) < 0.08
        for name, mass in masses.items():
            errors[name, sigma, deriv] = error(mass, exact, sigma, deriv)

wide, narrow = widths[0], widths[-1]
for name in ("spiral sticks", "triangular sticks"):
    assert (errors[name, wide, False]
            < 0.5 * errors["random sticks", wide, False])
for name in ("random sticks", "spiral sticks", "triangular sticks"):
    assert (errors["coarse projection", narrow, False]
            < 0.4 * errors[name, narrow, False])
final_error = errors["interpolated projection", narrow, False]
assert final_error < 0.3 * errors["coarse projection", narrow, False]
assert final_error < 0.3 * errors["interpolated sticks", narrow, False]
assert final_error < 0.015
assert errors["interpolated projection", narrow, True] < 0.05

# Ripple counted as maxima with prominence above one percent of the top.
all_masses = {"exact": exact, "random sticks": random_masses[0], **masses}
peaks = {}
for name, mass in all_masses.items():
    curve = broaden(mass, narrow)
    peaks[name] = len(find_peaks(curve, prominence=0.01 * curve.max())[0])
assert peaks["exact"] == peaks["interpolated projection"] == 1
assert peaks["triangular sticks"] > 5


def mesh_error(m, sigma, project):
    nd, tr, ar = triangular_grid(m)
    en = resonance(nd, g_ortho)
    mass = (projected_mass(en, tr, ar) if project
            else stick_mass(en, node_weights(tr, ar, len(nd))))
    return error(mass, exact, sigma)


# Convergence order of projection, measured where the line is broad.
order_errors = [mesh_error(m, wide, True) for m in (15, 30, 60)]
orders = [np.log2(order_errors[i] / order_errors[i + 1]) for i in (0, 1)]
assert all(1.7 < value < 2.3 for value in orders)

# Smallest tested mesh that reaches two percent at two widths.
trial = np.unique(np.round(6 * 1.1 ** np.arange(45)).astype(int))
needed = {(project, sigma): next(int(m) for m in trial
                               if mesh_error(m, sigma, project) < 0.02)
          for project in (False, True) for sigma in (0.08, 0.02)}
growth = {p: needed[p, 0.02] / needed[p, 0.08] for p in (False, True)}
assert growth[False] > 1.4 * growth[True]

# Axial tensor: exact populations follow from the uniform cosine.
a1, _, a3 = (zeeman * g_axial) ** 2
axial_exact = np.diff(np.sqrt(np.clip((edges**2 - a1) / (a3 - a1), 0, 1)))
axial_energy = resonance(nodes, g_axial)
axial = {
    "spiral sticks": stick_mass(resonance(spiral_grid(N), g_axial)),
    "triangular sticks": stick_mass(axial_energy, node_weights(tri, area, N)),
    "coarse projection": projected_mass(axial_energy, tri, area),
}
axial_error = {k: error(m, axial_exact, 0.02) for k, m in axial.items()}
assert axial_error["spiral sticks"] < 0.1 * axial_error["triangular sticks"]
assert axial_error["coarse projection"] < 0.3 * axial_error["triangular sticks"]

mu_b = physical_constants["Bohr magneton in eV/T"][0]
to_ghz = 1e-6 * charge / planck / 1e9
principal = zeeman * g_ortho
mesh = np.pi / (2 * M_coarse)
span = principal[2] - principal[0]
top = broaden(exact, narrow)
print("g values:", *[f"{x:.2f}" for x in g_ortho])
print(f"Zeeman quantum: {zeeman:.1f} ueV = field {zeeman*1e-6/mu_b:.4f} T")
print("principal energies (ueV):", *[f"{x:.2f}" for x in principal])
print("same in GHz:", *[f"{x*to_ghz:.4f}" for x in principal])
print(f"coarse M {M_coarse}, evaluations {N}, triangles {len(tri)}")
print(f"fine M {M_fine}, nodes {len(fine_nodes)}, triangles {len(fine_tri)}")
print(f"octant area from triangles: {area.sum():.8f} sr")
print(f"coarse mesh angle h: {mesh:.5f} rad")
print(f"h*span: {mesh*span:.4f} ueV; h^2*span: {mesh**2*span:.5f} ueV")
print(f"largest spline energy error: {spline_error:.2e} ueV")
print(f"energy bin: {step:.4f} ueV; random grids averaged: "
      f"{len(random_masses)}")
print("relative L2 errors: absorption, derivative (dimensionless)")
for sigma in widths:
    print(f"sigma = {sigma:.3f} ueV = {sigma*to_ghz*1000:.3f} MHz")
    print(f"  random predicted: {predicted[sigma, False]:.4f}, "
          f"{predicted[sigma, True]:.4f}")
    for name in ("random sticks", *masses):
        print(f"  {name}: {errors[name, sigma, False]:.5f}, "
              f"{errors[name, sigma, True]:.5f}")
print(f"maxima at sigma {narrow:.3f} ueV, prominence over 1% of top:")
for name, count in peaks.items():
    print(f"  {name}: {count}")
print(f"exact maximum: {top.max():.4f} per ueV at "
      f"{centres[top.argmax()]:.4f} ueV")
print("projection errors, sigma 0.2 ueV, M 15/30/60:",
      *[f"{x:.6f}" for x in order_errors])
print("observed orders:", *[f"{x:.3f}" for x in orders])
for project, label in ((False, "sticks"), (True, "projection")):
    print(f"M for 2% error, {label}: {needed[project, 0.08]} at 0.08 ueV, "
          f"{needed[project, 0.02]} at 0.02 ueV")
print("axial g values:", *[f"{x:.2f}" for x in g_axial])
for name, value in axial_error.items():
    print(f"  axial error, sigma 0.02 ueV, {name}: {value:.5f}")
print("checks complete")
```

It prints:

```
g values: 2.00 2.05 2.20
Zeeman quantum: 20.0 ueV = field 0.3455 T
principal energies (ueV): 40.00 41.00 44.00
same in GHz: 9.6720 9.9138 10.6392
coarse M 30, evaluations 496, triangles 900
fine M 240, nodes 29161, triangles 57600
octant area from triangles: 1.57079633 sr
coarse mesh angle h: 0.05236 rad
h*span: 0.2094 ueV; h^2*span: 0.01097 ueV
largest spline energy error: 9.87e-05 ueV
energy bin: 0.0005 ueV; random grids averaged: 300
relative L2 errors: absorption, derivative (dimensionless)
sigma = 0.200 ueV = 48.360 MHz
  random predicted: 0.0927, 0.3818
  random sticks: 0.09179, 0.38191
  spiral sticks: 0.00905, 0.03755
  triangular sticks: 0.00066, 0.00287
  coarse projection: 0.00236, 0.00825
  interpolated sticks: 0.00001, 0.00006
  interpolated projection: 0.00004, 0.00013
sigma = 0.020 ueV = 4.836 MHz
  random predicted: 0.3129, 3.9339
  random sticks: 0.31112, 3.89794
  spiral sticks: 0.20268, 3.87368
  triangular sticks: 0.14725, 2.44625
  coarse projection: 0.00689, 0.08700
  interpolated sticks: 0.00022, 0.00480
  interpolated projection: 0.00011, 0.00142
sigma = 0.005 ueV = 1.209 MHz
  random predicted: 0.6291, 15.7408
  random sticks: 0.62683, 15.72639
  spiral sticks: 0.58744, 15.24807
  triangular sticks: 0.50516, 15.04145
  coarse projection: 0.01368, 0.33740
  interpolated sticks: 0.02081, 1.05031
  interpolated projection: 0.00022, 0.00541
maxima at sigma 0.005 ueV, prominence over 1% of top:
  exact: 1
  random sticks: 141
  spiral sticks: 136
  triangular sticks: 147
  coarse projection: 5
  interpolated sticks: 115
  interpolated projection: 1
exact maximum: 0.7642 per ueV at 40.9997 ueV
projection errors, sigma 0.2 ueV, M 15/30/60: 0.009384 0.002357 0.000590
observed orders: 1.993 1.997
M for 2% error, sticks: 25 at 0.08 ueV, 79 at 0.02 ueV
M for 2% error, projection: 13 at 0.08 ueV, 19 at 0.02 ueV
axial g values: 2.00 2.00 2.20
  axial error, sigma 0.02 ueV, spiral sticks: 0.00140
  axial error, sigma 0.02 ueV, triangular sticks: 0.75577
  axial error, sigma 0.02 ueV, coarse projection: 0.02800
checks complete
```
